**Uptake plateaus and dips at a front moving through fixed cells**

With $n$ product cells of width $h$ and the interface condition at the centre of the reacting cell, the uptake rate settles at $K/[(n+\tfrac12)h]$, where $K=\varepsilon D$, $D$ is the diffusivity and $\varepsilon$ is the concentration difference divided by the conversion amount per unit volume. The program solves transient diffusion between phase reassignments by matrix diagonalization and finds each filling time from the accumulated uptake. It asserts the plateau rates, the zero uptake just after each reassignment, the filling times and the agreement of the total time with the moving-boundary similarity solution. Further assertions cover the far-face condition, the quasi-steady partial-fill lag and the removal of the quasi-steady jump when the distance follows the filled fraction. For 100 nm of oxide in 5 nm cells, with rough parameters for TiN oxidation, the total time is 5016 s, against 5017 s from the similarity solution with the same parameters. A run with $\varepsilon=0.3$ shows the plateaus being lost as the number of cells grows, while the total time for 60 cells is within 0.05% of the similarity solution.

## Numerical verification

```python
"""Staircase uptake when a sharp reaction front moves through fixed cells.

Result under test: with n whole product cells of width h, and the interface
condition at the centre of the reacting cell, the diffusion distance is
L=(n+1/2)h and the uptake rate settles at K/L until the next reassignment.
D: diffusivity; eps: concentration difference / conversion amount per volume;
K=eps*D: growth constant in ds/dt=K/s; s: product thickness; t: time.
The transient solver uses h=1, D=1 and concentration difference=1.
Concentration is measured from its value at the interface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf


def diffusion_system(cells, last_distance):
    """Finite-volume operator; last_distance runs from last centre to front."""
    link = 1.0 / last_distance
    matrix = 2.0 * np.eye(cells)
    matrix -= np.eye(cells, k=1) + np.eye(cells, k=-1)
    matrix[0, 0] += 1.0          # surface lies half a cell from first centre
    matrix[-1, -1] += link - 1.0
    source = np.zeros(cells)
    source[0] = 2.0
    return matrix, source, link


def grow(eps, total_cells, offset=0.5):
    """Transient diffusion; a cell changes phase when its uptake is complete."""
    records = []
    need = 1.0 / eps
    first_flux = 1.0 / offset
    records.append(dict(dwell=need / first_flux, start=first_flux,
                        end=first_flux))
    conc = np.zeros(1)
    for cells in range(1, total_cells):
        matrix, source, link = diffusion_system(cells, offset + 0.5)
        steady = np.linalg.solve(matrix, source)
        decay, modes = np.linalg.eigh(matrix)
        coeff = modes.T @ (steady - conc)
        amp = link * modes[-1] * coeff
        plateau = link * steady[-1]

        def flux(t, p=plateau, a=amp, d=decay):
            return p - np.sum(a * np.exp(-d * t))

        def missing(t, p=plateau, a=amp, d=decay):
            return p * t + np.sum(a * np.expm1(-d * t) / d) - need

        upper = (need + cells + 1.0) / plateau
        dwell = brentq(missing, 0.0, upper, xtol=1e-10, rtol=1e-13)
        records.append(dict(dwell=dwell, start=flux(0.0), end=flux(dwell),
                            flux=flux, slow=1.0 / decay[0]))
        conc = steady - modes @ (np.exp(-decay * dwell) * coeff)
        conc = np.append(conc, 0.0)
    return records


def similarity_lambda(eps):
    """Front at 2*lambda*sqrt(D*t), including storage in the layer."""
    return brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z*z) * erf(z) - eps,
                  1e-10, 2.0)


# Rough round parameters for oxidation of a TiN film to rutile
D = 100.0       # nm^2/s
eps = 0.01
h = 5.0         # nm
M = 20
temperature = 873.0
K = eps * D
thickness = M * h
time_unit = h**2 / D
rate_unit = K / h

# Plateaus, dips and dwell times from transient diffusion
run = grow(eps, M + 1)
for n, rec in enumerate(run):
    assert np.isclose(rec["end"], 1.0 / (n + 0.5), rtol=1e-9)
    predicted = (n + 0.5) / eps + n / 3.0
    assert np.isclose(rec["dwell"], predicted, rtol=1e-9)
    if n:
        assert abs(rec["start"]) < 1e-9
        drop = 1.0 - rec["end"] / run[n-1]["end"]
        assert np.isclose(drop, 1.0 / (n + 0.5), rtol=1e-7)
        assert rec["end"] < 1.0 / n < run[n-1]["end"]
total_time = time_unit * sum(r["dwell"] for r in run[:M])
parabolic_time = thickness**2 / (2.0 * K)
sum_formula = h**2 / K * (M**2 / 2.0 + eps * M * (M-1) / 6.0)
assert np.isclose(total_time, sum_formula, rtol=1e-9)
lam = similarity_lambda(eps)
similarity_time = thickness**2 / (4.0 * lam**2 * D)
assert abs(total_time / similarity_time - 1.0) < 3e-4

# Recovery after the last reassignment before the final thickness
last = run[M-1]
L_last = (M - 0.5) * h
step = run[M-2]["end"] - last["end"]
recovery = time_unit * brentq(
    lambda t: last["flux"](t) - last["end"] + 0.1 * step,
    0.0, last["dwell"])
slow_time = time_unit * last["slow"]
assert abs(slow_time / (L_last**2 / (np.pi**2 * D)) - 1.0) < 0.01
assert recovery < 0.1 * time_unit * last["dwell"]

# Position of the interface condition: centre versus far face
quasi_eps = 1e-6
centre_time = quasi_eps * sum(r["dwell"] for r in grow(quasi_eps, M))
far_time = quasi_eps * sum(r["dwell"] for r in grow(quasi_eps, M, 1.0))
assert np.isclose(centre_time, M**2 / 2.0, rtol=1e-5)
assert np.isclose(far_time, (M**2 + M) / 2.0, rtol=1e-5)

# Largest quasi-steady lag of the partially filled thickness behind the parabola
lags = []
for n in range(M):
    times = np.linspace(n**2 / 2.0, (n+1)**2 / 2.0, 20001)
    partial = n + (times - times[0]) / (times[-1] - times[0])
    lag = np.max(np.sqrt(2.0 * times) - partial)
    assert np.isclose(lag, 1.0 / (8.0 * (n + 0.5)), rtol=1e-5)
    lags.append(h * lag)


def steady_uptake(cells, fill):
    """Quasi-steady uptake when the front follows the partial fill."""
    matrix, source, link = diffusion_system(cells, 0.5 + fill)
    return link * np.linalg.solve(matrix, source)[-1]


# Updating the distance within a cell removes the quasi-steady jump
sub_jump = max(abs(steady_uptake(n, 1.0) / steady_uptake(n+1, 0.0) - 1.0)
               for n in range(1, M))
assert sub_jump < 1e-10
sub_time = sum(quad(lambda f, n=n: 1.0 / steady_uptake(n, f), 0, 1)[0]
               for n in range(1, M))
assert np.isclose(sub_time, (M**2 - 1.0) / 2.0, rtol=1e-9)

# A case with strong storage: plateaus are lost as the cell count rises
strong_eps, strong_M = 0.3, 60
strong = grow(strong_eps, strong_M)


def shortfall_in_steps(n):
    height = 1.0 / (n - 0.5) - 1.0 / (n + 0.5)
    return (1.0 / (n + 0.5) - strong[n]["end"]) / height


early_short = shortfall_in_steps(3)
late_short = shortfall_in_steps(strong_M - 1)
assert abs(early_short) < 0.01
assert late_short > 1.0
strong_lam = similarity_lambda(strong_eps)
strong_ratio = (sum(r["dwell"] for r in strong)
                / (strong_M**2 / (4.0 * strong_lam**2)))
assert abs(strong_ratio - 1.0) < 0.01

# Sizes of neglected effects; material inputs are rough
activation = 2.0         # eV
temperature_error = 10.0  # K
linear_rate = 0.2        # nm/s, assumed interface-reaction limit
permittivity = 100.0
k_eV = const.k / const.e
K_factor = np.exp(activation / k_eV
                  * (1/temperature - 1/(temperature + temperature_error)))
reaction_length = K / linear_rate
mixed_time = quad(lambda s: (s + reaction_length) / K, 0, thickness)[0]
volume_TiN = 0.424**3 / 4.0             # nm^3 per formula unit
volume_TiO2 = 0.459**2 * 0.296 / 2.0    # nm^3 per formula unit
swelling = volume_TiO2 / volume_TiN
gas_ratio = (0.5 * const.k * temperature / const.atm
             / (volume_TiO2 * 1e-27))
vacancies = eps * 2.0 / (volume_TiO2 * 1e-27)
# doubly charged vacancies and two electrons per vacancy
screening = 1e9 * np.sqrt(permittivity * const.epsilon_0 * const.k
                         * temperature / (6.0 * vacancies * const.e**2))

print(f"Rough inputs: T = {temperature:.0f} K, D = {D:.0f} nm^2/s")
print(f"Concentration ratio eps = {eps:.3f}; K = {K:.2f} nm^2/s")
print(f"Cell width = {h:.1f} nm; cells = {M}; final oxide = {thickness:.0f} nm")
print("Reassignments: thickness; distance before, after; rates before, after")
for n in (1, 2, 5, 10, 19):
    before = rate_unit * run[n-1]["end"]
    after = rate_unit * run[n]["end"]
    print(f"  {n*h:.0f} nm; {(n-.5)*h:.1f}, {(n+.5)*h:.1f} nm; "
          f"{before:.5f}, {after:.5f} nm/s")
    print(f"    drop = {100*(1-after/before):.2f} %; "
          f"continuous rate = {K/(n*h):.5f} nm/s")
print(f"Uptake just after reassignment at 95 nm = "
      f"{abs(rate_unit*last['start']):.5f} nm/s")
print(f"Last dwell (95 to 100 nm) = {time_unit*last['dwell']:.2f} s")
print(f"Slowest relaxation time in it = {slow_time:.2f} s")
print(f"Recovery to within 10 % of a step = {recovery:.2f} s")
print(f"Quasi-steady parabolic time = {parabolic_time:.2f} s")
print(f"Fixed-cell transient time = {total_time:.2f} s "
      f"= {total_time/60:.2f} min")
print(f"Similarity-solution time = {similarity_time:.2f} s")
print(f"Largest quasi-steady partial-fill lag, first cell = {lags[0]:.3f} nm")
print(f"Largest quasi-steady partial-fill lag, last cell = {lags[-1]:.4f} nm")
print(f"Far-face condition: time excess = {100*(far_time/centre_time-1):.2f} %")
drop_coarse = 100 * (1 - run[10]["end"] / run[9]["end"])
drop_fine = 100 * (1 - run[20]["end"] / run[19]["end"])
print(f"Drop at 50 nm: h={h:.1f} nm, {drop_coarse:.2f} %; "
      f"h={h/2:.1f} nm, {drop_fine:.2f} %")
print(f"Sub-cell distance: largest relative quasi-steady jump below 1e-10: {sub_jump < 1e-10}")
cell_limit = np.pi**2 / eps
print(f"Relaxation time equals dwell near {cell_limit:.0f} cells")
print(f"  at 100 nm this means h = {thickness/cell_limit:.3f} nm")
print(f"Strong-storage test: eps = {strong_eps:.1f}, cells = {strong_M}")
print(f"  end shortfall, 3 product cells = {early_short:.5f} step heights")
print(f"  end shortfall, 59 product cells = {late_short:.2f} step heights")
print(f"  total time / similarity time = {strong_ratio:.5f}")
print("Neglected effects, from rough inputs:")
print(f"  activation {activation:.1f} eV, +{temperature_error:.0f} K: "
      f"K rises {100*(K_factor-1):.1f} %")
print(f"  linear rate {linear_rate:.1f} nm/s: added length "
      f"{reaction_length:.1f} nm")
print(f"  resulting time increase = {100*(mixed_time/parabolic_time-1):.1f} %")
print(f"  storage time increase = {100*(similarity_time/parabolic_time-1):.2f} %")
print(f"  oxide/nitride volume ratio = {swelling:.2f}")
print(f"  nitride consumed for 100 nm oxide = {thickness/swelling:.1f} nm")
print(f"  time factor if 100 nm meant nitride depth = {swelling**2:.2f}")
print(f"  N2 volume at 1 atm / oxide volume = {gas_ratio:.0f}")
print(f"  screening length, relative permittivity {permittivity:.0f} = "
      f"{screening:.2f} nm")
print("tests ok")
```

It prints:

```
Rough inputs: T = 873 K, D = 100 nm^2/s
Concentration ratio eps = 0.010; K = 1.00 nm^2/s
Cell width = 5.0 nm; cells = 20; final oxide = 100 nm
Reassignments: thickness; distance before, after; rates before, after
  5 nm; 2.5, 7.5 nm; 0.40000, 0.13333 nm/s
    drop = 66.67 %; continuous rate = 0.20000 nm/s
  10 nm; 7.5, 12.5 nm; 0.13333, 0.08000 nm/s
    drop = 40.00 %; continuous rate = 0.10000 nm/s
  25 nm; 22.5, 27.5 nm; 0.04444, 0.03636 nm/s
    drop = 18.18 %; continuous rate = 0.04000 nm/s
  50 nm; 47.5, 52.5 nm; 0.02105, 0.01905 nm/s
    drop = 9.52 %; continuous rate = 0.02000 nm/s
  95 nm; 92.5, 97.5 nm; 0.01081, 0.01026 nm/s
    drop = 5.13 %; continuous rate = 0.01053 nm/s
Uptake just after reassignment at 95 nm = 0.00000 nm/s
Last dwell (95 to 100 nm) = 489.08 s
Slowest relaxation time in it = 9.65 s
Recovery to within 10 % of a step = 28.86 s
Quasi-steady parabolic time = 5000.00 s
Fixed-cell transient time = 5015.83 s = 83.60 min
Similarity-solution time = 5016.64 s
Largest quasi-steady partial-fill lag, first cell = 1.250 nm
Largest quasi-steady partial-fill lag, last cell = 0.0321 nm
Far-face condition: time excess = 5.00 %
Drop at 50 nm: h=5.0 nm, 9.52 %; h=2.5 nm, 4.88 %
Sub-cell distance: largest relative quasi-steady jump below 1e-10: True
Relaxation time equals dwell near 987 cells
  at 100 nm this means h = 0.101 nm
Strong-storage test: eps = 0.3, cells = 60
  end shortfall, 3 product cells = 0.00012 step heights
  end shortfall, 59 product cells = 2.55 step heights
  total time / similarity time = 0.99952
Neglected effects, from rough inputs:
  activation 2.0 eV, +10 K: K rises 35.1 %
  linear rate 0.2 nm/s: added length 5.0 nm
  resulting time increase = 10.0 %
  storage time increase = 0.33 %
  oxide/nitride volume ratio = 1.64
  nitride consumed for 100 nm oxide = 61.1 nm
  time factor if 100 nm meant nitride depth = 2.68
  N2 volume at 1 atm / oxide volume = 1907
  screening length, relative permittivity 100 = 0.33 nm
tests ok
```
